# Gap shape and critical temperature of a weak-coupling Einstein-phonon superconductor: a numerical check

```python
# Linearized isotropic Eliashberg equations, Einstein mode omega_E, mu* = 0.
# x = omega/omega_E, t = kB T/(hbar omega_E), x_n = pi t (2n+1), k(x) = 1/(1+x^2),
#   Z_n = 1 + lam a_n,  a_n = (pi t/x_n) sum_m k(x_n-x_m) sgn(x_m),
#   phi_n = Z_n Delta_n = lam pi t sum_m k(x_n-x_m) Delta_m/|x_m|.
# Claims for lam -> 0, with L = ln(2 e^gamma/(pi t_c)):
#   Delta(x)/Delta(0) = k(x)[1 + lam delta1(x) + O(lam^2)],
#   h = L - (1+lam)/lam = 1/2 - J lam + O(lam^2),  J = 49 pi^2/144 - 3,
#   with Z = 1: L - 1/lam = 1/2 - A lam + ...,     A = 11 pi^2/72 - 5/4.
import numpy as np, sympy as sp, mpmath as mp
from scipy.fft import rfft, irfft, next_fast_len
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma
from scipy.constants import hbar, k as kB, e as qe

pi = np.pi
pref = 2*np.exp(np.euler_gamma)/pi
J = 49*pi**2/144 - 3
A = 11*pi**2/72 - 5/4
k = lambda x: 1/(1 + x*x)
Lof = lambda t: np.log(pref/t)
atx = lambda x: np.arctan(x)/x
k_even = lambda x, y: 0.5*(k(x - y) + k(x + y))
p1 = lambda x: 0.5 + (1.5*np.log1p(x*x) + (x*x - 2)*atx(x))/(4 + x*x)
delta1 = lambda x: 1.5 + (1.5*np.log1p(x*x) - 6*atx(x))/(4 + x*x)

def a_closed(t, N):
    return (2*np.cumsum(k(2*pi*t*np.arange(N))) - 1)/(2*np.arange(N) + 1)

def matsubara(t, with_Z=True, W=20.0):
    """Top eigenvalue 1/lam and gap on all frequencies |x_n| < W (no parity imposed)."""
    N = int(W/(2*pi*t)) + 1
    M = 2*N
    x = pi*t*(2*np.arange(-N, N) + 1)
    size = next_fast_len(2*M, real=True)
    kk = k(2*pi*t*np.arange(M))
    c = np.zeros(size); c[:M] = kk; c[size - M + 1:] = kk[:0:-1]
    fc = rfft(c)
    ap = a_closed(t, N) if with_Z else np.zeros(N)
    a = np.concatenate([ap[::-1], ap])
    s = np.sqrt(pi*t/np.abs(x))
    def mv(v):
        v = np.ravel(v)
        return s*irfft(fc*rfft(s*v, size), size)[:M] - a*v
    w, v = eigsh(LinearOperator((M, M), matvec=mv, dtype=float), k=1, which='LA',
                 ncv=12, tol=1e-11, v0=np.ones(M))
    gap = np.sqrt(np.abs(x))*v[:, 0]
    gap /= gap[N]
    assert gap.min() > 0 and np.max(np.abs(gap - gap[::-1])) < 1e-7
    return w[0], x[N:], gap[N:]

# Nystrom solution of the log-free (t -> 0) integral equation
gx, gw = np.polynomial.legendre.leggauss(10)
Y = (np.arange(60)[:, None] + 0.5*(gx + 1)).ravel()
Wt = np.tile(0.5*gw, 60)
def continuum(lam, with_Z=True):
    Z = (lambda x: 1 + lam*atx(x)) if with_Z else (lambda x: 1 + 0*x)
    Z0 = 1 + lam if with_Z else 1.0
    ker = lambda x: (k_even(x[:, None], Y) - k(x)[:, None]*k(Y))*Wt/(Y*Z(Y))
    phi = np.linalg.solve(np.eye(Y.size) - lam*ker(Y), k(Y))
    h = -np.sum(Wt*k(Y)*(phi*Z0/Z(Y) - 1)/Y) + 0.5*np.log1p(1/60.0**2)
    return h, (lambda x: (k(x) + lam*ker(x) @ phi)*Z0/Z(x)), phi

# symbolic identities
xs, ys, aa = sp.symbols('x y a', positive=True)
ks = lambda z: 1/(1 + z**2)
kes = (ks(xs - ys) + ks(xs + ys))/2
assert sp.simplify(kes - ks(xs)*ks(ys) - xs**2*ys**2*(5 + xs**2 + ys**2)
                   * ks(xs)*ks(ys)*ks(xs - ys)*ks(xs + ys)) == 0
assert sp.simplify(sp.integrate(1/(aa**2 + xs**2), (xs, -sp.oo, sp.oo)) - sp.pi/aa) == 0
w_ = 1.3 - 1j
assert abs((w_/(w_**2 - 0.49)).imag - k_even(1.3, 0.7)) < 1e-13
half = quad(lambda y: (k(y) - k(y)**2)/y, 0, np.inf)[0]
assert abs(half - 0.5) < 1e-9

# renormalization function from its defining sum
t = 0.05
xm = pi*t*(2*np.arange(-10**6, 10**6) + 1)
for n in (0, 3, 20):
    xn = pi*t*(2*n + 1)
    assert abs(pi*t/xn*np.sum(k(xn - xm)*np.sign(xm)) - a_closed(t, 21)[n]) < 1e-9
t = 0.01; hh = 2*pi*t
assert np.max(np.abs(a_closed(t, 500) - atx(pi*t*(2*np.arange(500) + 1)))) < 1.01*hh**2/12

# Cooper sums; neglected terms are of order (2 pi t)^4
xp = pi*t*(2*np.arange(2*10**6) + 1)
Sk, Sk2 = hh*np.sum(k(xp)/xp), hh*np.sum(k(xp)**2/xp)
assert abs(Sk - (digamma(0.5 + 1j/hh).real - digamma(0.5))) < 1e-9
assert abs(Sk - (Lof(t) - hh**2/24)) < 1e-6
assert abs(Sk2 - (Lof(t) - 0.5 - hh**2/12)) < 1e-6
print(f"2 e^gamma/pi = {pref:.5f}")
print(f"times e^(-1/2) = {pref*np.exp(-0.5):.5f}; times e^(-3/2) = {pref*np.exp(-1.5):.5f}")
print(f"t=0.01: L = {Lof(t):.6f}, S[k] = {Sk:.6f}, S[k^2] = {Sk2:.6f}")

# dense diagonalization: positivity and parity of the top eigenvector, agreement with Lanczos;
# the second eigenvalue depends on the cutoff W, and its negative sign here is an effect of
# the truncation: it turns positive in a wider frequency window
mu, xpos, _ = matsubara(t)
xf = np.concatenate([-xpos[::-1], xpos]); ap = a_closed(t, xpos.size)
D = pi*t*k(xf[:, None] - xf)/np.sqrt(np.abs(xf[:, None]*xf)) \
    - np.diag(np.concatenate([ap[::-1], ap]))
ev, vec = np.linalg.eigh(D)
top = vec[:, -1]*np.sign(vec[0, -1])
assert abs(ev[-1] - mu) < 1e-9 and top.min() > 0 and np.allclose(top, top[::-1], atol=1e-10)
print(f"t=0.01: top eigenvalue = {ev[-1]:.6f}, second = {ev[-2]:.6f}")

# first-order closed forms against quadrature
for x in (0.3, 1.0, 2.8, 7.0):
    f = lambda y: (k_even(x, y) - k(x)*k(y))*k(y)/y
    q = quad(f, 0, 2*x + 5, points=[x], epsabs=1e-12)[0] + quad(f, 2*x + 5, np.inf, epsabs=1e-12)[0]
    assert abs(q/k(x) - p1(x)) < 1e-7
    assert abs(q/k(x) + 1 - atx(x) - delta1(x)) < 1e-7
mp.mp.dps = 40
pm = lambda y: 0.5 + (1.5*mp.log1p(y*y) + (y*y - 2)*mp.atan(y)/y)/(4 + y*y)
cuts = [mp.mpf('1e-10'), 1, 3, 10, mp.inf]
Aq = mp.quad(lambda y: pm(y)/(y*(1 + y*y)**2), cuts)
Jq = Aq + mp.quad(lambda y: (1 - mp.atan(y)/y)/(y*(1 + y*y)**2), cuts)
assert abs(Aq - A) < 1e-10 and abs(Jq - J) < 1e-10
rp = minimize_scalar(lambda x: -p1(x), bounds=(0.5, 10), method='bounded')
rd = minimize_scalar(lambda x: -delta1(x), bounds=(0.5, 30), method='bounded')
C = -rp.fun
assert C < 1 and np.max(p1(np.logspace(-2, 4, 4000))) <= C + 1e-8
print(f"J = {J:.6f} (quadrature {float(Jq):.6f}); A = {A:.6f} (quadrature {float(Aq):.6f})")
print(f"C = max p = {C:.4f} at x = {rp.x:.2f}; max delta1 = {-rd.fun:.4f} at x = {rd.x:.2f}")

# small-coupling limit of the integral equation
lam = 1e-3
h, shape, phi = continuum(lam)
xt = np.linspace(0.05, 20, 200)
assert abs((h - 0.5)/lam + J) < 1e-3
assert np.max(np.abs((shape(xt)/k(xt) - 1)/lam - delta1(xt))) < 2e-3
assert abs((continuum(lam, False)[0] - 0.5)/lam + A) < 1e-3
print(f"integral equation, lam=0.001: h = {h:.6f}, (h-1/2)/lam = {(h-0.5)/lam:.4f}")

# full Matsubara solutions; tolerances cover O(t^2) and the cutoff tail 1/(4 W^4)
print("t_c, lam, h, 1/2-J*lam, t_c/leading formula (dimensionless):")
lams, hs = [], []
for t in (1e-2, 1e-3, 3e-4, 1e-4, 3e-5, 1e-5):
    mu, x, gap = matsubara(t)
    lam = 1/mu; h = Lof(t) - 1 - mu
    hc, shape, phi = continuum(lam)
    tol = 2e-5 + 2*(2*pi*t)**2
    assert abs(h - hc) < tol and abs(h - 0.5 + J*lam) < lam**2
    ratio = (phi/k(Y))
    assert ratio.min() > 1 - 1e-9 and ratio.max() < 1/(1 - C*lam)
    idx = np.unique(np.linspace(0, np.searchsorted(x, 5.0), 60).astype(int))
    rel = gap[idx]/k(x[idx])
    assert np.max(np.abs(rel - shape(x[idx])/k(x[idx]))) < 3*tol
    assert np.max(np.abs(rel - 1 - lam*delta1(x[idx]))) < 2*lam**2
    lams.append(lam); hs.append(h)
    print(f"  {t:.0e}  {lam:.5f}  {h:.5f}  {0.5-J*lam:.5f}  {np.exp(0.5-h):.4f}")
assert np.all(np.diff(lams) < 0)
fit = np.polyfit(lams[2:], hs[2:], 3)
assert abs(fit[3] - 0.5) < 2e-3 and abs(fit[2] + J) < 3e-2
print(f"cubic extrapolation to lam=0: h(0) = {fit[3]:.4f}, slope = {fit[2]:.3f}")

# switching off Z removes the 1 and keeps the 1/2
t = 1e-4
mu0 = matsubara(t, with_Z=False)[0]
h0 = Lof(t) - mu0
assert abs(h0 - continuum(1/mu0, False)[0]) < 2e-5 and abs(h0 - 0.5 + A/mu0) < 1/mu0**2
print(f"Z=1, t=1e-4: lam = {1/mu0:.5f}, L-1/lam = {h0:.5f}, 1/2-A*lam = {0.5-A/mu0:.5f}")

# worked example with round model parameters
wE, lam = 5.0e13, 0.20
TE = hbar*wE/kB
tc = np.exp(brentq(lambda u: matsubara(np.exp(u))[0] - 1/lam, np.log(1e-3), np.log(4e-3), xtol=1e-9))
bcs = lambda t, g: quad(lambda z: np.tanh(z/(2*t))/z, 0, 1, points=[t, 10*t], epsabs=1e-12)[0] - 1/g
t_bcs = brentq(bcs, 5e-4, 5e-2, args=(lam,), xtol=1e-14)
t_ren = brentq(bcs, 5e-4, 5e-2, args=(lam/(1 + lam),), xtol=1e-14)
assert abs(t_bcs/(pref*np.exp(-1/lam)) - 1) < 1e-6
assert abs(t_ren/(pref*np.exp(-(1 + lam)/lam)) - 1) < 1e-6
t_lead = pref*np.exp(-0.5 - (1 + lam)/lam)
t_corr = t_lead*np.exp(J*lam)
assert abs(np.log(tc/t_corr)) < lam**2 and abs(np.log(tc/t_lead)) < J*lam
print(f"example: omega_E = {wE:.2e} rad/s, lam = {lam:.2f}, Z_0 = {1+lam*a_closed(tc,1)[0]:.2f}")
print(f"hbar omega_E = {hbar*wE:.4e} J = {hbar*wE/qe*1e3:.2f} meV; hbar omega_E/kB = {TE:.2f} K")
print(f"exp(-(1+lam)/lam) = {np.exp(-(1+lam)/lam):.5e}; exp(J lam) = {np.exp(J*lam):.4f}")
print(f"numerical: t_c = {tc:.5e}, L = {Lof(tc):.5f}, h = {Lof(tc)-(1+lam)/lam:.5f}")
print(f"Tc numerical = {tc*TE:.4f} K (kB Tc = {kB*tc*TE/qe*1e6:.2f} micro-eV)")
for name, tt in (("leading formula", t_lead), ("with exp(J lam)", t_corr),
                 ("renormalized BCS", t_ren), ("plain BCS", t_bcs)):
    print(f"Tc {name} = {tt*TE:.4f} K, ratio to numerical = {tt/tc:.4f}")
_, x, gap = matsubara(tc)
print(f"omega_0 = {x[0]*wE:.4e} rad/s; (2 pi t_c)^2 = {(2*pi*tc)**2:.2e}")
for target in (1.0, 2.0):
    n = int(np.argmin(np.abs(x - target)))
    first = k(x[n])*(1 + lam*delta1(x[n]))
    assert abs(gap[n] - first) < 2*lam**2*k(x[n])
    print(f"n = {n}: x = {x[n]:.4f}, omega_n = {x[n]*wE:.4e} rad/s, delta1 = {delta1(x[n]):.4f}")
    print(f"  Delta_n/Delta_0 = {gap[n]:.4f}, k = {k(x[n]):.4f}, first order = {first:.4f}")
print("success")
```

Running it gives:

```
2 e^gamma/pi = 1.13387
times e^(-1/2) = 0.68772; times e^(-3/2) = 0.25300
t=0.01: L = 4.730803, S[k] = 4.730639, S[k^2] = 4.230474
t=0.01: top eigenvalue = 3.325818, second = -0.000784
J = 0.358407 (quadrature 0.358407); A = 0.257856 (quadrature 0.257856)
C = max p = 0.9924 at x = 2.78; max delta1 = 1.6149 at x = 4.38
integral equation, lam=0.001: h = 0.499642, (h-1/2)/lam = -0.3582
t_c, lam, h, 1/2-J*lam, t_c/leading formula (dimensionless):
  1e-02  0.30068  0.40499  0.39223  1.0997
  1e-03  0.17880  0.44054  0.43592  1.0613
  3e-04  0.14734  0.45039  0.44719  1.0509
  1e-04  0.12692  0.45691  0.45451  1.0440
  3e-05  0.11016  0.46234  0.46052  1.0384
  1e-05  0.09831  0.46623  0.46477  1.0343
cubic extrapolation to lam=0: h(0) = 0.5000, slope = -0.358
Z=1, t=1e-4: lam = 0.11279, L-1/lam = 0.46960, 1/2-A*lam = 0.47092
example: omega_E = 5.00e+13 rad/s, lam = 0.20, Z_0 = 1.20
hbar omega_E = 5.2729e-21 J = 32.91 meV; hbar omega_E/kB = 381.91 K
exp(-(1+lam)/lam) = 2.47875e-03; exp(J lam) = 1.0743
numerical: t_c = 1.82092e-03, L = 6.43405, h = 0.43405
Tc numerical = 0.6954 K (kB Tc = 59.93 micro-eV)
Tc leading formula = 0.6510 K, ratio to numerical = 0.9362
Tc with exp(J lam) = 0.6994 K, ratio to numerical = 1.0057
Tc renormalized BCS = 1.0734 K, ratio to numerical = 1.5435
Tc plain BCS = 2.9178 K, ratio to numerical = 4.1956
omega_0 = 2.8603e+11 rad/s; (2 pi t_c)^2 = 1.31e-04
n = 87: x = 1.0011, omega_n = 5.0055e+13 rad/s, delta1 = 0.7665
  Delta_n/Delta_0 = 0.5709, k = 0.4994, first order = 0.5760
n = 174: x = 1.9965, omega_n = 9.9824e+13 rad/s, delta1 = 1.3854
  Delta_n/Delta_0 = 0.2561, k = 0.2006, first order = 0.2561
success
```
